# Mean excitation energy from proton stopping: asymptotic error propagation in silicon

## 1. Definitions and conventions

A proton of kinetic energy $E$ and speed $v=\beta c$ crosses silicon. Its electronic stopping power $S=-dE/dx$ is counted positive. The electron mass is $m$, the proton mass $M$, the projectile charge number $z=1$, the target atomic number $Z=14$, and the number of atoms per volume $n_a$. In this text $e^2$ stands for the squared elementary charge divided by $4\pi\varepsilon_0$. The stopping number $L$ is defined by

$$S=\frac{4\pi z^2e^4}{mv^2}\,n_aZ\,L .$$

For fast bare ions, the Bethe formula without shell, Barkas, Bloch or density corrections reads

$$L=\ln\frac{2mc^2\beta^2\gamma^2}{I}-\beta^2,\qquad \gamma=1+\frac{E}{Mc^2},\qquad \beta^2=1-\frac1{\gamma^2}.$$

Here $I$ is the mean excitation energy of the target. The question is how a relative error $\varepsilon$ in a measured $S$ changes the $I$ inferred from it, with beam energy and areal density held fixed. Positive $\varepsilon$ means that the measured stopping is too high.

Two expansions are needed. The first is in $\varepsilon$. The second is in the inverse of the ion's speed squared, and it shows how far the logarithm itself can be trusted.

## 2. Expansion in the measurement error

At fixed energy the factor in front of $L$ does not contain $I$, so the wrong stopping power corresponds to $L'=(1+\varepsilon)L$. The formula also has the form $L=A-\ln I$, with $A$ independent of $I$. Therefore

$$A-\ln I'=(1+\varepsilon)(A-\ln I)
\quad\Rightarrow\quad
\ln\frac{I'}{I}=-\varepsilon L .$$

This holds for any size of $\varepsilon$ within the bare formula. Expanding the exponential gives the leading term and its first correction:

$$\frac{I'}{I}-1=e^{-\varepsilon L}-1=-\varepsilon L+\frac{\varepsilon^2L^2}{2}+O(\varepsilon^3L^3).$$

The stopping power depends on $I$ through a logarithm. A small relative change in $S$ must therefore be matched by a relative change in $I$ that is $L$ times as large. This is an amplification whenever $L>1$, as it is here. The sign is negative because a target that is harder to excite takes less energy from the ion. The small parameter is $|\varepsilon|L$, not $|\varepsilon|$ alone.

**Numbers at 2 MeV.** Take $I=170$ eV, a rough typical value for silicon. The kinematics give $\beta^2=0.004250$ and $2mc^2\beta^2\gamma^2=4361.6$ eV. Hence

$$L=\ln\frac{4361.6}{170}-0.00425=3.2448-0.0043=3.2405 .$$

For $\varepsilon=0.01$ the leading term is $-3.24\%$, and the first correction is $+\tfrac12(0.0324)^2=+0.05\%$. Their sum, $-3.19\%$, agrees with numerical inversion of the formula, which gives $I'=164.6$ eV. For $\varepsilon=-0.01$ the leading term changes sign but the correction does not. The shift is then $+3.29\%$, and $I'=175.6$ eV.

A 1 percent stopping error thus becomes an error of about 3.2 percent in $I$. This is the propagated error alone; the total uncertainty of $I$ also contains the errors of the formula used to infer it.

## 3. Where the logarithm comes from

Let one electron be bound in an isotropic harmonic oscillator of frequency $\omega$, initially in its ground state. The projectile is treated in the first Born approximation. Let $\hbar q$ be the momentum transfer and $Q=\hbar^2q^2/2m$ the energy that a free electron at rest would take up. The cross-section for exciting level $n$ is the Rutherford distribution in $Q$ times the probability of reaching that level:

$$d\sigma_n=\frac{2\pi z^2e^4}{mv^2}\frac{dQ}{Q^2}\,|F_n|^2,
\qquad F_n=\langle n|e^{iqx}|0\rangle .$$

The axis $x$ is chosen along the momentum transfer. With $x=\sqrt{\hbar/2m\omega}\,(a+a^\dagger)$ and $\lambda=q\sqrt{\hbar/2m\omega}$,

$$e^{i\lambda(a+a^\dagger)}|0\rangle
=e^{-\lambda^2/2}e^{i\lambda a^\dagger}e^{i\lambda a}|0\rangle
=e^{-\lambda^2/2}\sum_n\frac{(i\lambda)^n}{\sqrt{n!}}|n\rangle .$$

The operator $e^{i\lambda a}$ leaves the ground state unchanged. Since $\lambda^2=Q/\hbar\omega\equiv u$,

$$|F_n|^2=\frac{u^ne^{-u}}{n!}.$$

A heavy projectile loses the energy $n\hbar\omega=\hbar\,\mathbf q\cdot\mathbf v\le\hbar qv$. This requires $q\ge n\omega/v$, or

$$u\ge\frac{n^2}{B},\qquad B=\frac{2mv^2}{\hbar\omega}.$$

The recoil of the projectile is neglected here; for a 2 MeV proton and $\hbar\omega=170$ eV it would change $L$ by about $-0.0006$. The upper limit of $u$ can be taken as infinite, because the form factor suppresses large $u$ for each $n$. Multiplying $d\sigma_n$ by the loss $n\hbar\omega$, using $dQ/Q^2=du/(\hbar\omega u^2)$ and $n/n!=1/(n-1)!$, and comparing with the definition of $L$ gives

$$L(B)=\frac12\sum_{n=1}^{\infty}\int_{n^2/B}^{\infty}\frac{u^{n-2}e^{-u}}{(n-1)!}\,du .$$

The factor $\tfrac12$ is the ratio of $2\pi$ in the cross-section to $4\pi$ in the definition.

## 4. Large-speed limit and its first correction

It is easiest to differentiate first. Only the lower limits depend on $B$, and $d(n^2/B)/d\ln B=-n^2/B$. Hence

$$\frac{dL}{d\ln B}=\frac12\sum_{n=1}^\infty
\frac{x_n^{\,n-1}e^{-x_n}}{(n-1)!},\qquad x_n=\frac{n^2}{B}.$$

For large $B$ two separate groups of terms contribute.

**Small $n$.** The first terms are

$$e^{-1/B}=1-\frac1B+\dots,\qquad \frac4Be^{-4/B}=\frac4B+\dots,$$

and the term $n=3$ is already of order $B^{-2}$. This group gives $1+3/B+O(B^{-2})$. Physically these are the distant, gentle collisions.

**Values of $n$ near $B$.** These are close collisions with nearly free electrons. Write $n=B\tau$. A term of the sum equals $(B/n)\,x_n^ne^{-x_n}/n!$. Stirling's formula with its first correction turns it into

$$\frac1\tau\,\frac{e^{B\phi(\tau)}}{\sqrt{2\pi B\tau}}
\left(1-\frac1{12B\tau}\right),\qquad
\phi=\tau\ln\tau-\tau^2+\tau .$$

At $\tau=1$ we have $\phi=\phi'=0$, $\phi''=-1$, $\phi'''=-1$ and $\phi''''=2$. The peak has width $\sqrt B$ in $n$, so the sum may be replaced by $B\int d\tau$. Between the two groups $\phi$ is negative and the terms are exponentially small.

The smooth factor is $g=\tau^{-3/2}$, with $g'=-\tfrac32$ and $g''=\tfrac{15}4$ at the peak. Set $t=\tau-1$ and average with the Gaussian $e^{-Bt^2/2}$, for which $\langle t^2\rangle=1/B$, $\langle t^4\rangle=3/B^2$ and $\langle t^6\rangle=15/B^3$. The coefficient of $1/B$ is

$$\frac{g''}2+\frac{g'\phi'''}2+\frac{\phi''''}8+\frac{5(\phi''')^2}{24}-\frac1{12}
=\frac{15}8+\frac34+\frac14+\frac5{24}-\frac1{12}=3 .$$

This group also gives $1+3/B$. Half the sum of the two groups is

$$\frac{dL}{d\ln B}=1+\frac3B+O(B^{-2}).$$

Integration gives $L=\ln B+C-3/B+\dots$. To find $C$, return to the sum for $L$. Its first term is $\tfrac12E_1(1/B)$, where $E_1$ is the exponential integral, and this tends to $\tfrac12(\ln B-\gamma_E)$, with $\gamma_E$ Euler's constant. With $k=n-1$, each later term is $1/(2k)$ times the probability that a gamma-distributed variable of mean $k$ and width $\sqrt k$ exceeds $(k+1)^2/B$. That probability falls from nearly 1 to nearly 0 around $k=B$, within a range of order $\sqrt B$. The range contributes an error of at most order $B^{-1/2}$, which vanishes in the limit. The later terms therefore tend to $\tfrac12\sum_{k\le B}1/k\to\tfrac12(\ln B+\gamma_E)$. The constants cancel, so $C=0$ and

$$L(B)=\ln B-\frac3B+O(B^{-2}).$$

Direct summation gives $\ln B-L=0.01533$ at $B=200$ and $0.001503$ at $B=2000$. Multiplied by $B$, these are 3.07 and 3.01, approaching the derived coefficient.

The correction has a simple size. The oscillator's mean kinetic energy is $\tfrac34\hbar\omega$, so $\langle v_e^2\rangle=3\hbar\omega/2m$ and $\langle v_e^2\rangle/v^2=3/B$. In this model the first shell correction equals minus the ratio of the mean squared electron speed to the squared ion speed.

For several oscillators with weights $f_j$ summing to one, the leading terms combine as

$$\sum_jf_j\ln\frac{2mv^2}{\hbar\omega_j}=\ln\frac{2mv^2}{I},\qquad
\ln I=\sum_jf_j\ln\hbar\omega_j .$$

This is the non-relativistic Bethe logarithm. The relativistic formula, taken here as established, adds $\ln\gamma^2-\beta^2=-\ln(1-\beta^2)-\beta^2\approx\beta^4/2$, which is about $10^{-5}$ at 2 MeV.

## 5. How the correction changes the sensitivity

For one oscillator whose frequency is inferred from $S$, $\ln B$ changes by $-\delta\ln I$. To first order in $\varepsilon$,

$$\varepsilon L=-\frac{dL}{d\ln B}\,\delta\ln I
\quad\Rightarrow\quad
\delta\ln I=-\varepsilon\,\frac{\ln B-3/B}{1+3/B}.$$

Both corrections reduce the amplification: the stopping number is smaller, and it responds more strongly to $I$. With $\hbar\omega=170$ eV and $2mv^2=4361.6/\gamma^2\approx4343$ eV, $B=25.5$ and $3/B=0.117$. To this order the factor falls from 3.24 to $3.12/1.117=2.79$. At this $B$ the higher terms are not negligible: the full sum gives $L=3.09$ and $dL/d\ln B=1.19$, so the factor for the single oscillator is 2.60.

Silicon has electrons with very different binding energies, so a single oscillator is crude. A better estimate gives each of the 14 electrons its own oscillator. The frequencies are proportional to the orbital energies of an unrestricted Hartree-Fock calculation for the free triplet atom in the cc-pVTZ basis. Their logarithmic mean, 92.5 eV, is scaled by 1.838 to reproduce $I=170$ eV. The full sum $L(B)$ is used for each electron, not its expansion.

This gives a shell correction of $-0.139$ and a stopping number of 3.10. When all frequencies scale together with $I$, a 1 percent rise in $S$ lowers $I$ by 2.9 percent.

The expansion fails for the two 1s electrons. Their Hartree-Fock orbital energy is roughly 1.9 keV below zero, which after scaling gives $B\approx1.3$. The derivative sum of Section 4 is then about 0.3, not above 1. These two electrons out of 14 lower the average response to $I$ by about 0.1 relative to a response of 1. This offsets part of the increase from the other twelve electrons, mainly those with principal quantum number 2, and accounts for most of the difference from the single oscillator. With the 1s response set to 1, the first-order factor would fall from 2.95 to 2.70, against 2.60 for the single oscillator.

## 6. A foil measurement

Let the foil be 1000 nm thick, with a rough density of 2.33 g/cm³ and molar mass 28.09 g/mol. The Bethe formula gives $S=27.19$ eV/nm at the entrance, and integration through the foil gives an energy loss of 27.3 keV. A 1 percent error in $S$ therefore corresponds to 0.27 keV in the mean loss, or to 10 nm in the thickness at fixed density. Either one costs about 3.2 percent in $I$. The formula refers to the mean of the loss distribution, not to its peak. In a foil this thin the distribution has a standard deviation of about 4.2 keV and is skewed: with the collision spectrum of the 14-oscillator model its peak lies about 1.1 keV, or 4 percent, below the mean. Reading the peak as the mean would raise the fitted $I$ by about 14 percent, and still by about 5 percent after broadening by a detector resolution of 5 keV standard deviation.

The proton slows down in the foil, so its average stopping power is 0.47 percent above the entrance value. If this average is assigned to the entrance energy, the inferred $I$ is too low by $3.24\times0.47\%\approx1.5\%$. Assigning it to the mean of the entrance and exit energies reduces this bias to below 0.001 percent for smooth slowing down along a straight path. Other effects in a real foil are then larger: standard estimates give about 0.01 percent in $I$ from path lengthening by multiple scattering and up to 0.2 percent from nuclear stopping.

An error in the beam energy acts differently. Suppose the energy is taken too high by a fraction $\eta$, while the measured $S$ is correct. Non-relativistically $S\propto L/E$, so the fit needs $L'=(1+\eta)L$. At the assumed energy, however, $L'=L+\ln(1+\eta)-\ln(I'/I)$. Equating the two,

$$\ln\frac{I'}I=\ln(1+\eta)-\eta L\approx-(L-1)\eta .$$

For $\eta=0.01$ this is $-2.2$ percent, in agreement with the relativistic inversion.

The amplification grows with energy. For the same 1 percent error in $S$, the leading error in $I$ is 2.55 percent at 1 MeV, 4.15 percent at 5 MeV and 4.84 percent at 10 MeV. A lower energy reduces this propagated error, but the expansion in $1/B$ becomes worse there.

## 7. Omitted physics and the real material

If the true stopping number is $L+\Delta L$ but the bare formula is fitted, then $A-\ln I_{\rm fit}=A-\ln I+\Delta L$. Hence

$$\frac{I_{\rm fit}}I=e^{-\Delta L}.$$

An omitted correction is a systematic bias in $I$ and does not shrink when the measurement becomes more precise. Three corrections were sized at 2 MeV, each taken alone:

- **Shell:** $\Delta L=-0.139$ in the 14-oscillator model. Omitting it raises the fitted $I$ by 15 percent. This value depends on the model and is probably too small in size. The leading shell term is $-\langle v_e^2\rangle/v^2$, and for the 2p electrons the scaled oscillators give 0.15 where the Hartree-Fock orbitals give 0.31. A second estimate averages $\ln(2m|\mathbf v-\mathbf v_e|^2/\hbar\omega_j)$ over the Hartree-Fock electron velocities $\mathbf v_e$, with the same frequencies and with the weight $v\,\mathbf v\cdot(\mathbf v-\mathbf v_e)/|\mathbf v-\mathbf v_e|^3$. The weight is not normalised: its own average is the fraction of electrons slower than the proton, 0.89 here. With this weight the leading term is again $-\langle v_e^2\rangle/v^2$; an unweighted average would give the wrong sign. The result is $\Delta L\approx-0.23$, a bias of about 25 percent, if negative values of the logarithm are set to zero, and $\Delta L\approx-0.26$, about 30 percent, if they are kept. Applied to the oscillators' own velocity distributions, the two variants give $-0.12$ and $-0.14$, against the exact $-0.139$.
- **Barkas:** this is the part of $L$ that changes sign with the projectile charge. It was estimated from classical trajectories of an electron bound with $\hbar\omega=170$ eV, for impact parameters above a cutoff. The result is $+0.044$ for a cutoff of 0.28 bohr and $+0.024$ for 0.49 bohr. Close collisions are left out, so this is an estimate of size. With the cutoff of 0.28 bohr, omission lowers the fitted $I$ by about 4 percent. The term keeps growing as the cutoff shrinks and reaches $+0.08$, or 8 percent in $I$, at $\hbar/mv=0.11$ bohr, so its size is uncertain by about a factor of two.
- **Bloch:** the established expression, quoted here without derivation, is $\Delta L=\mathrm{Re}[\psi(1)-\psi(1+iy)]$, with $\psi$ the digamma function, $y=z\alpha/\beta=0.112$ and $\alpha$ the fine-structure constant. It gives $-0.015$, and its omission raises the fitted $I$ by 1.5 percent.

With the Barkas cutoff of 0.28 bohr and the 14-oscillator shell term, the three terms change $L$ from 3.24 to 3.13. If they are included in the fit and held fixed while $I$ varies, a 1 percent stopping error gives 3.1 percent in $I$. The propagated error is therefore 2.9 percent in the 14-oscillator model and 3.1 percent with fixed corrections. In the velocity average, with the Hartree-Fock velocities held fixed while $I$ varies, the first-order value is 3.4 to 3.5 percent. These estimates scale all frequencies together or hold the corrections fixed. If the change in $I$ were carried by one shell alone, the 14-oscillator model would give 3.1 percent for principal quantum number 3, 2.5 percent for 2 and about 10 percent for the 1s electrons. With common scaling or fixed corrections the estimates span about 2.9 to 3.5 percent, while the value of $I$ itself is much more sensitive to the omitted shell term.

The chosen $I$ and density are typical of silicon, but the shell estimate uses free-atom orbitals and does not describe the valence electrons of the solid. A real wafer is also crystalline, whereas the formula assumes a random direction of incidence. If residual channelling lowered the measured average stopping by 1 percent, the fitted $I$ would rise by 3.3 percent. The actual reduction depends on alignment and is not calculated here. The numerical output below lists the main values used.

## Numbers as computed

```
Proton energy: 2.00 MeV
Input mean excitation energy I: 170.0 eV
Input density: 2.33 g/cm3
Input molar mass: 28.09 g/mol
beta squared: 0.004250 (no unit)
gamma: 1.002132 (no unit)
2 m c^2 beta^2 gamma^2: 4361.6 eV
Ratio to I: 25.656 (no unit)
Logarithm alone: 3.2448 (no unit)
Bethe stopping number L: 3.2405 (no unit)
Finite proton mass change of L: -0.00055 (no unit)
Linear error of I for 1% in S: 3.241 %
I inferred, S 1% high: 164.58 eV
Shift of I, S 1% high: -3.189 %
I inferred, S 1% low: 175.60 eV
Shift of I, S 1% low: 3.294 %
Linear error of I at 1 MeV: 2.55 %
Linear error of I at 5 MeV: 4.15 %
Linear error of I at 10 MeV: 4.84 %
Shift of I, beam energy set 1% high: -2.213 %
Stopping power S: 27.193 eV/nm
Foil thickness: 1000 nm
Energy loss in foil: 27.321 keV
1% of energy loss: 0.273 keV
1% of thickness: 10.0 nm
Average S over entrance S, minus 1: 0.473 %
Shift of I using entrance energy: -1.522 %
Shift of I using mean energy: -0.0003 %
Oscillator sum, ln B minus L at B=200: 0.01533 (no unit)
Oscillator sum, ln B minus L at B=2000: 0.001503 (no unit)
HF log-mean orbital energy: 92.49 eV
Frequency scale factor: 1.838 (no unit)
Shell-model stopping number: 3.1016 (no unit)
Shell correction to L: -0.1390 (no unit)
Barkas, distant, inner cutoff: 0.0445 (no unit)
Barkas, distant, outer cutoff: 0.0244 (no unit)
Inner and outer cutoff: 0.283, 0.490 bohr
Bloch parameter y: 0.1119 (no unit)
Bloch correction to L: -0.0149 (no unit)
Shift of I if shell term omitted: 14.91 %
Shift of I if Barkas term omitted: -4.35 %
Shift of I if Bloch term omitted: 1.50 %
L with all three corrections: 3.1311 (no unit)
Error of I, corrections held fixed: 3.13 %
Shift of I in shell model, S 1% high: -2.91 %
```
